# Donor sheet density for a delta-doped gallium arsenide contact: a program that tests the result

```python
"""
Donor sheet density that brings the conduction edge of n-GaAs to the Fermi
level at depth d beneath a metal. Result under test:
    N_s = K*phi/d - N_D*d/2 + K*u'(d+) + S
u(x): conduction edge minus Fermi level (eV); phi = u(0): barrier (eV)
K = permittivity / charge^2, in 1/(eV nm); N_D: uniform donors (nm^-3)
u'(d+): slope just beyond the sheet, from the first integral of Poisson's
equation; S: electrons spilling from the sheet plane into the cap (nm^-2).
The independent road is a finite-difference nonlinear Poisson solver.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

# Rough typical GaAs values and round example parameters
EPS_R, MASS, GAP, BREAKDOWN = 12.9, 0.067, 1.42, 0.4
PHI, DEPTH, DOPING, TEMP = 0.8, 5.0, 1.0e-3, 300.0
K = EPS_R * const.epsilon_0 / const.e * 1e-9
KB = const.k / const.e
# hbar^2 / (2 m), in eV nm^2
KIN = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e18
SHEET_CM, VOL_CM = 1e14, 1e21

NODE_STEP = 0.1
NODES = np.arange(0.0, 9.0 + NODE_STEP / 2, NODE_STEP)


def fermi(order, eta):
    """Normalised Fermi-Dirac integral, order 1/2 or 3/2, with t = s^2."""
    eta = np.asarray(eta, dtype=float)
    occupation = expit(eta[..., None] - NODES**2)
    weight = 2 * NODE_STEP * NODES**(2 * order + 1) / gamma(order + 1)
    return occupation @ weight


def band_density(kt):
    return 2 * (kt / (4 * np.pi * KIN))**1.5


def bulk_edge(doping, kt):
    nc = band_density(kt)
    eta = brentq(lambda y: float(nc * fermi(0.5, y)) - doping, -25, 30)
    return -kt * eta


def far_slope(doping, kt):
    ub = bulk_edge(doping, kt)
    pressure = band_density(kt) * kt * float(
        fermi(1.5, 0.0) - fermi(1.5, -ub / kt))
    return np.sign(ub) * np.sqrt(2 * (pressure - doping * ub) / K)


def sheet_terms(phi, depth, doping, temp):
    kt = KB * temp
    metal = K * phi / depth
    cap = -doping * depth / 2
    far = K * far_slope(doping, kt)
    cap_slope = (metal + cap) / K
    spill = band_density(kt) * kt * float(fermi(1.5, 0.0)) / cap_slope
    return np.array([metal, cap, far, spill])


def solve_edge(sheet, phi, depth, doping, temp, length, width=0.0, h=0.05):
    """Band edge from Poisson's equation; returns grid, edge, sheet index."""
    kt = KB * temp
    nc, ub = band_density(kt), bulk_edge(doping, kt)
    count = int(round(length / h))
    x = h * np.arange(count + 1)
    index = int(round(depth / h))
    fixed = np.full(count + 1, doping)
    if width == 0:
        fixed[index] += sheet / h
    else:
        half = int(round(width / (2 * h)))
        shape = np.ones(2 * half + 1)
        shape[0] = shape[-1] = 0.5
        fixed[index - half:index + half + 1] += sheet * shape / (
            shape.sum() * h)
    u = np.where(x < depth, phi * (1 - x / depth), ub)
    u[0], u[-1] = phi, ub
    weight = 2 * NODE_STEP * NODES**2 / gamma(1.5)
    for _ in range(300):
        occ = expit(-u[1:-1, None] / kt - NODES**2)
        density = nc * (occ @ weight)
        slope = -nc / kt * ((occ * (1 - occ)) @ weight)
        residual = (K * (u[:-2] - 2 * u[1:-1] + u[2:]) / h**2
                    - fixed[1:-1] + density)
        bands = np.full((3, count - 1), K / h**2)
        bands[1] = -2 * K / h**2 + slope
        step = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(step))
        u[1:-1] += step * min(1.0, 0.1 / largest) if largest > 0 else 0.0
        if largest < 1e-9:
            return x, u, index
    raise RuntimeError("Poisson iteration did not converge")


def edge_at_sheet(sheet, *case, width=0.0):
    _, u, index = solve_edge(sheet, *case, width=width)
    return u[index]


# Fermi-Dirac integrals against polylogarithms
for order in (0.5, 1.5):
    for eta in (-5.0, 0.0, 3.0, 8.0):
        reference = float(mp.re(-mp.polylog(order + 1, -mp.exp(eta))))
        assert abs(float(fermi(order, eta)) / reference - 1) < 1e-8

# Threshold density: root search in the Poisson solver against the formula
cases = [(PHI, DEPTH, DOPING, TEMP, 80.0),
         (0.7, 3.0, 1e-4, 400.0, 250.0),
         (0.9, 8.0, 2e-3, 200.0, 80.0)]
numerical, deviations = [], []
for case in cases:
    predicted = sheet_terms(*case[:4]).sum()
    root = brentq(lambda s: edge_at_sheet(s, *case),
                  0.8 * predicted, 1.2 * predicted, xtol=1e-9)
    numerical.append(root)
    deviations.append(abs(predicted / root - 1))
    # Remaining error: steep-cap spill estimate and the finite grid
    assert deviations[-1] < 2e-4
assert bulk_edge(DOPING, KB * TEMP) < 0 < bulk_edge(1e-4, KB * 400)

kt = KB * TEMP
nc, ub = band_density(kt), bulk_edge(DOPING, kt)
terms = sheet_terms(PHI, DEPTH, DOPING, TEMP)
total = terms.sum()
main_case = cases[0]

# Too few donors leave a barrier at the sheet, too many form a well
edge_half = edge_at_sheet(0.5 * total, *main_case)
edge_more = edge_at_sheet(1.5 * total, *main_case)
assert edge_half > 0.02 and edge_more < -0.02

# Depth at which the edge crosses the Fermi level without any sheet
start = far_slope(DOPING, kt)
f_zero = float(fermi(1.5, 0.0))


def inverse_slope(u):
    electrons = nc * kt * (f_zero - float(fermi(1.5, -u / kt)))
    return 1 / np.sqrt(start**2 + 2 * (DOPING * u - electrons) / K)


crossing = quad(inverse_slope, 0, PHI, points=[kt, 5 * kt], limit=200)[0]
x0, u0, _ = solve_edge(0.0, PHI, DEPTH, DOPING, TEMP, 130.0)
k0 = int(np.argmax(u0 < 0))
crossing_grid = x0[k0 - 1] + (x0[k0] - x0[k0 - 1]) * u0[k0 - 1] / (
    u0[k0 - 1] - u0[k0])
assert abs(crossing - crossing_grid) < 0.02

# A sheet of finite width centred at the same depth
WIDTH = 2.0
edge_spread = edge_at_sheet(total, *main_case, width=WIDTH)
spread_formula = total * WIDTH / (8 * K)
assert abs(edge_spread / spread_formula - 1) < 0.1

# Tunnelling exponents for an electron at the Fermi level
x, u, index = solve_edge(total, *main_case)
cap_edge = np.maximum(u[:index + 1], 0)
cap_x = x[:index + 1]
wkb_numeric = 2 * np.trapezoid(np.sqrt(cap_edge / KIN), cap_x) if hasattr(
    np, "trapezoid") else 2 * np.trapz(np.sqrt(cap_edge / KIN), cap_x)
wkb_triangle = 4 / 3 * DEPTH * np.sqrt(PHI / KIN)
assert abs(wkb_numeric / wkb_triangle - 1) < 0.015
two_band = 2 * quad(lambda z: np.sqrt(
    max(np.interp(z, cap_x, cap_edge), 0)
    * (1 - np.interp(z, cap_x, cap_edge) / GAP) / KIN),
    0, DEPTH, limit=300, epsabs=1e-5, epsrel=1e-5)[0]
assert two_band < wkb_numeric

# Field at the metal, from the cap solution and from the grid
metal_field = PHI / DEPTH + DOPING * DEPTH / (2 * K)
grid_field = (3 * u[0] - 4 * u[1] + u[2]) / (2 * (x[1] - x[0]))
assert abs(metal_field / grid_field - 1) < 2e-3

# Image force: lowering of the barrier top and shift at the sheet
image = 1 / (16 * np.pi * K)
peak = minimize_scalar(lambda z: metal_field * z + image / z,
                       bounds=(0.01, DEPTH), method="bounded",
                       options={"xatol": 1e-9})
image_top = np.sqrt(metal_field / (4 * np.pi * K))
assert abs(peak.fun / image_top - 1) < 1e-6
image_sheet = image / DEPTH

# Electrons missing near a hard wall, against a sum over box modes
plane = kt / (2 * np.pi * KIN)
missing = plane * np.logaddexp(0, -ub / kt) / 4
box = 200.0
modes = np.arange(1, 4001) * np.pi / box
box_sum = np.sum(plane * np.logaddexp(0, (-ub - KIN * modes**2) / kt))
assert abs((DOPING * box - box_sum) / (2 * missing) - 1) < 1e-5
dead_layer = missing / DOPING

# Random sheet donors: rms potential one dead layer behind the sheet, with
# metal images but without screening by the electrons, which would lower it
coulomb = 1 / (4 * np.pi * K)
near, far = dead_layer, 2 * DEPTH + dead_layer
rms = coulomb * np.sqrt(2 * np.pi * total
                        * np.log((near + far)**2 / (4 * near * far)))
rng = np.random.default_rng(7)
radius, samples = 100.0, []
for _ in range(4000):
    number = rng.poisson(total * np.pi * radius**2)
    r2 = radius**2 * rng.random(number)
    samples.append(coulomb * np.sum(1 / np.sqrt(r2 + near**2)
                                    - 1 / np.sqrt(r2 + far**2)))
rms_sampled = np.std(samples)
# Sampling error of the standard deviation is a little over one percent
assert abs(rms_sampled / rms - 1) < 0.06

bohr = const.physical_constants["Bohr radius"][0] * 1e9 * EPS_R / MASS


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Barrier phi", PHI, "eV")
show("Sheet depth d", DEPTH, "nm")
show("Uniform doping N_D", DOPING * VOL_CM, "cm^-3")
show("Temperature", TEMP, "K")
show("Relative permittivity (rough)", EPS_R)
show("Effective mass (rough)", MASS, "m_e")
show("K", K, "1/(eV nm)")
show("kT", kt, "eV")
show("Band density N_c", nc * VOL_CM, "cm^-3")
show("Bulk edge u_b", ub, "eV")
show("Far-side slope u'(d+)", start, "eV/nm")
for name, value in zip(("Simple term K phi/d", "Cap donor term",
                        "Far-side term", "Spill term S"), terms):
    show(name, value * SHEET_CM, "cm^-2")
show("Required N_s, formula", total * SHEET_CM, "cm^-2", ".5g")
show("Required N_s, Poisson solver", numerical[0] * SHEET_CM,
     "cm^-2", ".5g")
show("Largest relative deviation, 3 cases", max(deviations), "", ".1e")
show("Simple term / required N_s", terms[0] / total)
for other in (3.0, 8.0):
    show(f"N_s at d = {other:g} nm",
         sheet_terms(PHI, other, DOPING, TEMP).sum() * SHEET_CM, "cm^-2")
show("N_s at phi + 0.1 eV",
     sheet_terms(PHI + 0.1, DEPTH, DOPING, TEMP).sum() * SHEET_CM, "cm^-2")
for other in (77.0, 400.0):
    show(f"N_s at {other:g} K, same phi",
         sheet_terms(PHI, DEPTH, DOPING, other).sum() * SHEET_CM, "cm^-2")
show("N_s at N_D = 1e17 cm^-3",
     sheet_terms(PHI, DEPTH, 1e-4, TEMP).sum() * SHEET_CM, "cm^-2")
show("Edge at sheet for 0.5 N_s", edge_half, "eV", ".3g")
show("Edge at sheet for 1.5 N_s", edge_more, "eV", ".3g")
show("Crossing depth without sheet", crossing, "nm")
show("Field at metal", 10 * metal_field, "MV/cm", ".3g")
show("Bulk breakdown field (rough)", BREAKDOWN, "MV/cm")
show("Band gap (rough)", GAP, "eV")
show("Barrier / gap", PHI / GAP, "", ".2g")
show("WKB exponent, parabolic", wkb_numeric, "", ".3g")
show("WKB exponent, triangle formula", wkb_triangle, "", ".3g")
show("WKB transmission, parabolic", np.exp(-wkb_numeric), "", ".1e")
show("WKB exponent, two-band", two_band, "", ".3g")
show("WKB transmission, two-band", np.exp(-two_band), "", ".1e")
show("Image lowering of barrier top", image_top, "eV", ".2g")
show("Image shift at sheet", 1000 * image_sheet, "meV", ".2g")
show("Hard-wall missing electrons", missing * SHEET_CM, "cm^-2", ".2g")
show("Missing electrons / N_s", missing / total, "", ".2g")
show("Hard-wall dead layer", dead_layer, "nm", ".2g")
show("Unscreened donor rms, formula", 1000 * rms, "meV", ".2g")
show("Unscreened donor rms, sampled", 1000 * rms_sampled, "meV", ".2g")
show("Donor spread width", WIDTH, "nm")
show("Edge at centre of spread sheet", 1000 * edge_spread, "meV", ".3g")
show("Spread formula N_s w/(8K)", 1000 * spread_formula, "meV", ".3g")
show("Mean donor spacing N_s^(-1/2)", total**-0.5, "nm", ".2g")
show("Donor Bohr radius", bohr, "nm", ".3g")
print("OK")
```

Running it gives:

```
Barrier phi: 0.8 eV
Sheet depth d: 5 nm
Uniform doping N_D: 1e+18 cm^-3
Temperature: 300 K
Relative permittivity (rough): 12.9
Effective mass (rough): 0.067 m_e
K: 0.7129 1/(eV nm)
kT: 0.02585 eV
Band density N_c: 4.352e+17 cm^-3
Bulk edge u_b: -0.04188 eV
Far-side slope u'(d+): -0.006637 eV/nm
Simple term K phi/d: 1.141e+13 cm^-2
Cap donor term: -2.5e+11 cm^-2
Far-side term: -4.731e+11 cm^-2
Spill term S: 6.235e+09 cm^-2
Required N_s, formula: 1.069e+13 cm^-2
Required N_s, Poisson solver: 1.0689e+13 cm^-2
Largest relative deviation, 3 cases: 2.3e-05
Simple term / required N_s: 1.067
N_s at d = 3 nm: 1.839e+13 cm^-2
N_s at d = 8 nm: 6.266e+12 cm^-2
N_s at phi + 0.1 eV: 1.211e+13 cm^-2
N_s at 77 K, same phi: 1.049e+13 cm^-2
N_s at 400 K, same phi: 1.082e+13 cm^-2
N_s at N_D = 1e17 cm^-3: 1.161e+13 cm^-2
Edge at sheet for 0.5 N_s: 0.269 eV
Edge at sheet for 1.5 N_s: -0.179 eV
Crossing depth without sheet: 30.21 nm
Field at metal: 1.64 MV/cm
Bulk breakdown field (rough): 0.4 MV/cm
Band gap (rough): 1.42 eV
Barrier / gap: 0.56
WKB exponent, parabolic: 7.87
WKB exponent, triangle formula: 7.91
WKB transmission, parabolic: 3.8e-04
WKB exponent, two-band: 6.37
WKB transmission, two-band: 1.7e-03
Image lowering of barrier top: 0.14 eV
Image shift at sheet: 5.6 meV
Hard-wall missing electrons: 3.3e+11 cm^-2
Missing electrons / N_s: 0.03
Hard-wall dead layer: 3.3 nm
Unscreened donor rms, formula: 62 meV
Unscreened donor rms, sampled: 61 meV
Donor spread width: 2 nm
Edge at centre of spread sheet: 36.9 meV
Spread formula N_s w/(8K): 37.5 meV
Mean donor spacing N_s^(-1/2): 3.1 nm
Donor Bohr radius: 10.2 nm
OK
```
